**Null-point thermometry: the contact resistance drops out at zero jump**

Contact of resistance $R_c$ changes the probe reading by $J=Z(T_{s0}-T_{a0})/(R_c+R_L)$, where $T_{a0}$ and $T_{s0}$ are the open-contact temperatures of tip end and surface patch. $Z$ and $R_L$ are the rises of the reading and of the tip–patch difference when unit heat is put into the tip end and taken from the patch. The program asserts this law against direct solutions of a probe–air–sample network with the contact in place, for four contact resistances and three heater powers. It also asserts the sample response against the closed heated-disc profile and the cone against its power-law solution. For $R_c$ from 3 to 100 K/µW the unheated contact reading falls from 30.2 to 11.4 K above ambient, while the null stays at 41.1 K and, on the grid used, at 109.8 µW. Halving the cells lowers this power by about 2 %, because the heater fills the first cantilever cell, but hardly moves the null reading. The null reading exceeds the undisturbed 40.0 K because heat crossing the air warms the sample; the program asserts that this excess vanishes without air. It further asserts that a shift $\delta$ of the reading during the approach leaves an error $R_c\delta/Z$, and that the null remains independent of $R_c$, for the two values tried, when the air conductivity varies with temperature.

## Numerical verification

```python
# Null-point scanning thermometry.
# Result under test: adding a contact of resistance R_c between tip end and
# surface patch changes the probe reading by
#     J = Z * (T_patch - T_tip)_open / (R_c + R_L),
# so J = 0 means no contact heat flow and T_tip = T_patch for every finite R_c.
# Z, R_L: rise of the reading and of (T_tip - T_patch) when unit heat is put
# into the tip end and taken from the patch, with the contact open.
# Units: um, uW, K (1 W/(m K) = 1 uW/(um K)); temperatures are rises over ambient.
import copy
from types import SimpleNamespace
import numpy as np
from scipy.constants import sigma
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk, ellipkm1

AMBIENT = 300.0        # K
K_AIR = 0.026          # uW/(um K)
K_PROBE = 3.0          # effective value, silica with thin metal films
K_SAMPLE = 1.4         # silica-like half-space
ALPHA = np.radians(20.0)   # half-angle of the tip cone
PATCH = 0.05           # radius of patch and slant length of the tip end
CONE = 10.0            # slant length of the cone, also cantilever height
BEAM_L, BEAM_W, BEAM_T = 150.0, 20.0, 1.0
JUMP_LEN = 0.12        # temperature-jump length of air at one wall
HOT_RADIUS, HOT_RISE = 1.0, 40.0
HEAT_CAP = 1.6e-6      # uJ/(um^3 K)
AIR_EXPONENT = 0.8     # air conductivity ~ T**0.8


def disc_rise(r, b):
    """Surface rise at radius r per unit power spread evenly on a disc b."""
    q = 1.0 / (np.pi * b**2)
    if r <= b:
        return 2 * q * b / (np.pi * K_SAMPLE) * ellipe((r / b)**2)
    m = (b / r)**2
    return 2 * q * r / (np.pi * K_SAMPLE) * (ellipe(m) - (1 - m) * ellipk(m))


def build(n_cone, n_beam, jump_len=JUMP_LEN):
    """Probe conductance matrix, sample response matrix and air bonds."""
    edges = np.geomspace(PATCH, CONE, n_cone + 1)
    width = np.diff(edges)
    ring = 0.5 * (edges[1:] + edges[:-1])
    dx = BEAM_L / n_beam
    x_beam = CONE + dx * (np.arange(n_beam) + 0.5)
    n = 1 + n_cone + n_beam
    # heat conduction inside the probe
    solid = K_PROBE * 2 * np.pi * (1 - np.cos(ALPHA))
    rho = np.r_[PATCH, ring]
    section = K_PROBE * BEAM_W * BEAM_T
    joint = (1 / ring[-1] - 1 / CONE) / solid + 0.5 * dx / section
    links = np.r_[solid / (1 / rho[:-1] - 1 / rho[1:]), 1 / joint,
                  np.full(n_beam - 1, section / dx)]
    probe = np.zeros((n, n))
    for i, g in enumerate(links):
        probe[i, i] += g
        probe[i + 1, i + 1] += g
        probe[i, i + 1] -= g
        probe[i + 1, i] -= g
    probe[-1, -1] += section / (0.5 * dx)      # clamped end at ambient
    # response of the sample surface to heat arriving on its cells
    place = np.r_[PATCH / np.sqrt(2), ring, np.sqrt(x_beam**2 + BEAM_W**2 / 12)]
    total = place[:, None] + place[None, :]
    dist = np.abs(place[:, None] - place[None, :])
    np.fill_diagonal(dist, np.r_[PATCH, width, np.full(n_beam, dx)] * np.exp(-1.5))
    unit = 1 / (2 * np.pi * K_SAMPLE)
    kernel = unit * (2 / np.pi) * ellipkm1((dist / total)**2) / total
    d = np.abs(x_beam[:, None] - x_beam[None, :])
    np.fill_diagonal(d, dx * np.exp(-1.5))
    kernel[1 + n_cone:, 1 + n_cone:] = unit * 2 / BEAM_W**2 * (
        BEAM_W * np.arcsinh(BEAM_W / d) - np.sqrt(BEAM_W**2 + d**2) + d)
    kernel[0, 1:] = kernel[1:, 0] = [disc_rise(r, PATCH) for r in place[1:]]
    kernel[0, 0] = 8 / (3 * np.pi**2 * K_SAMPLE * PATCH)

    def air(gap=0.0):
        log_cot = np.log(1 / np.tan(ALPHA / 2))
        c = jump_len * (1 + 1 / np.sin(ALPHA)) + gap
        end = 2 * np.pi * K_AIR * (PATCH / log_cot
                                   - c / log_cot**2 * np.log(1 + log_cot * PATCH / c))
        cone = 2 * np.pi * K_AIR * width / (log_cot + c / ring)
        beam = np.full(n_beam, K_AIR * BEAM_W * dx / (CONE + 2 * jump_len + gap))
        return np.r_[end, cone, beam]

    hot_power = HOT_RISE / disc_rise(0.0, HOT_RADIUS)
    surface = hot_power * np.array([disc_rise(r, HOT_RADIUS) for r in place])
    return SimpleNamespace(probe=probe, kernel=kernel, air=air, surface=surface,
                           rho=rho, edges=edges, heater=1 + n_cone, n=n,
                           hot_power=hot_power)


def solve(m, bond, heat, surface):
    """Rises of probe nodes and surface cells joined by the given bonds."""
    sb = m.kernel * bond
    matrix = np.block([[m.probe + np.diag(bond), -np.diag(bond)],
                       [-sb, np.eye(m.n) + sb]])
    sol = np.linalg.solve(matrix, np.r_[heat, surface])
    return sol[:m.n], sol[m.n:]


def state(m, power, r_c=np.inf, gap=0.0, air_factor=1.0, varying_air=False):
    heat = np.zeros(m.n)
    heat[m.heater] = power
    base = m.air(gap) * air_factor
    factor = np.ones(m.n)
    for _ in range(18 if varying_air else 1):
        bond = base * factor
        bond[0] += 1 / r_c
        x, u = solve(m, bond, heat, m.surface)
        if varying_air:
            factor = (1 + 0.5 * (x + u) / AMBIENT)**AIR_EXPONENT
    return x, u


def reading_jump(m, power, r_c, gap=0.0, air_factor=1.0, varying_air=False):
    after = state(m, power, r_c, 0.0, air_factor, varying_air)[0]
    before = state(m, power, np.inf, gap, air_factor, varying_air)[0]
    return after - before


def null_power(m, r_c, gap=0.0, air_factor=1.0):
    j0 = reading_jump(m, 0.0, r_c, gap, air_factor)[0]
    j1 = reading_jump(m, 100.0, r_c, gap, air_factor)[0]
    return 100.0 * j0 / (j0 - j1)


model = build(60, 50)

# Sample response: ring sums against the closed heated-disc profile
k = 50
area = np.pi * np.r_[PATCH**2, np.diff(model.edges[:k + 1]**2)]
disc = model.edges[k]
rise = model.kernel[:k + 1, :k + 1] @ (area / area.sum())
for i, r in ((0, PATCH / np.sqrt(2)), (30, model.rho[30]), (42, model.rho[42])):
    assert abs(rise[i] / disc_rise(r, disc) - 1) < 0.015
mean = quad(lambda r: disc_rise(r, PATCH) * 2 * r / PATCH**2, 0, PATCH)[0]
assert abs(mean / model.kernel[0, 0] - 1) < 1e-6

# Cone in air over a cold plane, no wall jump: the rise is a power of distance
ideal = build(60, 50, jump_len=1e-9)
block = (ideal.probe + np.diag(ideal.air()))[:61, :61]
cone_rise = np.linalg.solve(block[:-1, :-1], -block[:-1, -1])
i1, i2 = 35, 57
slope = np.log(cone_rise[i2] / cone_rise[i1]) / np.log(ideal.rho[i2] / ideal.rho[i1])
ratio = (K_AIR / np.log(1 / np.tan(ALPHA / 2))) / (K_PROBE * (1 - np.cos(ALPHA)))
exponent = (-1 + np.sqrt(1 + 4 * ratio)) / 2
assert abs(slope / exponent - 1) < 0.03

# Unit heat into the tip end and out of the patch, contact open
unit_heat = np.zeros(model.n)
unit_heat[0] = 1.0
zx, zu = solve(model, model.air(), unit_heat, -model.kernel[:, 0])
Z, R_L = zx[0], zx[0] - zu[0]
assert Z > 0 and np.argmax(zx) == 0 and zu[0] < 0

# Jump law against direct solutions with the contact in place
for r_c in (1.0, 10.0, 100.0, 1000.0):
    for power in (0.0, 60.0, 250.0):
        x, u = state(model, power)
        predicted = zx * (u[0] - x[0]) / (r_c + R_L)
        direct = reading_jump(model, power, r_c)
        assert np.allclose(direct, predicted, rtol=1e-6, atol=1e-9)
        xc, uc = state(model, power, r_c)
        assert abs((uc[0] - xc[0]) - r_c / Z * direct[0]) < 1e-6

print("ambient temperature", AMBIENT, "K; hot-spot radius", HOT_RADIUS, "um")
print(f"hot-spot power {model.hot_power:.1f} uW")
print(f"conductivity: air {K_AIR}, probe {K_PROBE}, sample {K_SAMPLE} W/(m K)")
print(f"cone: half-angle {np.degrees(ALPHA):.0f} deg, length {CONE} um, end {PATCH} um")
print(f"cantilever: {BEAM_L} x {BEAM_W} x {BEAM_T} um; air jump length {JUMP_LEN} um")
print(f"cone power-law exponent: formula {exponent:.4f}, network {slope:.4f}")
print(f"Z = {Z:.2f} K/uW, R_L = {R_L:.2f} K/uW")
x, u = state(model, 0.0)
print(f"undisturbed patch rise {model.surface[0]:.2f} K")
print(f"unheated probe, open: reading {x[0]:.2f} K, patch {u[0]:.2f} K")

powers = []
for r_c in (3.0, 10.0, 30.0, 100.0):
    p = null_power(model, r_c)
    powers.append(p)
    xc, uc = state(model, 0.0, r_c)
    xn, un = state(model, p, r_c)
    j = reading_jump(model, 0.0, r_c)[0]
    assert abs(un[0] - xn[0]) < 1e-6
    assert np.max(np.abs(reading_jump(model, p, r_c))) < 1e-6
    print(f"R_c {r_c:.0f} K/uW, unheated: reading {xc[0]:.2f}, patch {uc[0]:.2f},"
          f" jump {j:.2f} K; R_c/Z {r_c / Z:.3f}")
    print(f"   null: heater {p:.3f} uW, reading {xn[0]:.3f} K, patch {un[0]:.3f} K")
assert np.ptp(powers) < 1e-5
p_null = powers[1]
x_null, u_null = state(model, p_null, 10.0)
print(f"null temperature {AMBIENT + x_null[0]:.2f} K")

# Finer grid
fine = build(120, 100)
x_fine = state(fine, null_power(fine, 10.0), 10.0)[0]
assert abs(x_fine[0] - x_null[0]) < 0.1
print(f"change of null reading on a finer grid {x_fine[0] - x_null[0]:.3f} K")

# Disturbance of the patch by heat crossing the air
disturb = u_null[0] - model.surface[0]
flow = model.air() * (x_null - u_null)
conductor = copy.copy(model)
conductor.kernel = model.kernel / 100
u_cond = state(conductor, null_power(conductor, 10.0), 10.0)[1]
disturb_cond = u_cond[0] - conductor.surface[0]
assert abs(disturb_cond) < 0.05 * abs(disturb)
p_vac = null_power(model, 10.0, air_factor=1e-9)
x_vac, u_vac = state(model, p_vac, 10.0, air_factor=1e-9)
assert abs(x_vac[0] - model.surface[0]) < 1e-4
assert np.ptp(x_vac[:model.heater]) < 1e-4
print(f"at null, air heat to sample: cone {flow[:model.heater].sum():.2f} uW,"
      f" cantilever {flow[model.heater:].sum():.2f} uW")
print(f"patch disturbance at null {disturb:.3f} K")
print(f"same, sample conducting 100 times better {disturb_cond:.4f} K")
print(f"without air: null heater {p_vac:.2f} uW, reading {x_vac[0]:.2f} K")

# Sensor set back from the tip end. Heat flow along the cone within the air is
# left out here; in a real probe it makes the null errors larger.
for offset in (0.2, 1.0, 5.0):
    i = int(np.argmin(np.abs(model.rho - offset)))
    assert zx[i] > 0
    print(f"sensor at {model.rho[i]:.2f} um: null error {x_null[i] - x_null[0]:.3f} K,"
          f" jump per contact heat {zx[i]:.3f} K/uW")

# Air coupling that changes in the last step of the approach
GAP = 0.005
for r_c in (10.0, 100.0):
    p = null_power(model, r_c, gap=GAP)
    xc, uc = state(model, p, r_c)
    shift = state(model, p, gap=GAP)[0][0] - state(model, p)[0][0]
    assert abs((uc[0] - xc[0]) - r_c * shift / Z) < 1e-6
    print(f"approach step {GAP * 1000:.0f} nm, R_c {r_c:.0f} K/uW: air shift"
          f" {shift * 1000:.2f} mK, patch - reading {1000 * (uc[0] - xc[0]):.2f} mK")
    print(f"   10 mK error of the jump gives {10 * r_c / Z:.1f} mK")

# Air conductivity that varies with temperature
varied = []
for r_c in (10.0, 100.0):
    p = brentq(lambda q: reading_jump(model, q, r_c, varying_air=True)[0],
               0.5 * p_null, 2 * p_null, xtol=1e-8)
    xv, uv = state(model, p, r_c, varying_air=True)
    assert abs(xv[0] - uv[0]) < 1e-5
    varied.append(p)
assert abs(varied[0] - varied[1]) < 1e-4
print(f"varying air conductivity: null heater {varied[0]:.3f} and {varied[1]:.3f} uW,"
      f" reading {xv[0]:.3f} K")

beam_t = AMBIENT + x_null[model.heater]
radiation = 4 * sigma * beam_t**3 * 1e-6 / (K_AIR / CONE)
print(f"heated cantilever end at null: rise {x_null[model.heater]:.2f} K")
print(f"far-field radiation / air conduction under cantilever {radiation:.4f}")
print(f"cantilever settling time {1000 * HEAT_CAP * BEAM_T * CONE / K_AIR:.2f} ms")
print("no test failed")
```

Printed output:

```
ambient temperature 300.0 K; hot-spot radius 1.0 um
hot-spot power 175.9 uW
conductivity: air 0.026, probe 3.0, sample 1.4 W/(m K)
cone: half-angle 20 deg, length 10.0 um, end 0.05 um
cantilever: 150.0 x 20.0 x 1.0 um; air jump length 0.12 um
cone power-law exponent: formula 0.0769, network 0.0769
Z = 17.15 K/uW, R_L = 20.90 K/uW
undisturbed patch rise 39.99 K
unheated probe, open: reading 6.81 K, patch 39.38 K
R_c 3 K/uW, unheated: reading 30.18, patch 34.27, jump 23.37 K; R_c/Z 0.175
   null: heater 109.793 uW, reading 41.084 K, patch 41.084 K
R_c 10 K/uW, unheated: reading 24.89, patch 35.43, jump 18.08 K; R_c/Z 0.583
   null: heater 109.793 uW, reading 41.084 K, patch 41.084 K
R_c 30 K/uW, unheated: reading 17.79, patch 36.98, jump 10.98 K; R_c/Z 1.749
   null: heater 109.793 uW, reading 41.084 K, patch 41.084 K
R_c 100 K/uW, unheated: reading 11.43, patch 38.37, jump 4.62 K; R_c/Z 5.830
   null: heater 109.793 uW, reading 41.084 K, patch 41.084 K
null temperature 341.08 K
change of null reading on a finer grid -0.009 K
at null, air heat to sample: cone 29.65 uW, cantilever 77.43 uW
patch disturbance at null 1.096 K
same, sample conducting 100 times better 0.0109 K
without air: null heater 16.16 uW, reading 39.99 K
sensor at 0.20 um: null error 0.001 K, jump per contact heat 4.276 K/uW
sensor at 0.96 um: null error 0.082 K, jump per contact heat 0.966 K/uW
sensor at 5.16 um: null error 1.956 K, jump per contact heat 0.362 K/uW
approach step 5 nm, R_c 10 K/uW: air shift 14.98 mK, patch - reading 8.73 mK
   10 mK error of the jump gives 5.8 mK
approach step 5 nm, R_c 100 K/uW: air shift 14.90 mK, patch - reading 86.84 mK
   10 mK error of the jump gives 58.3 mK
varying air conductivity: null heater 114.348 and 114.348 uW, reading 41.155 K
heated cantilever end at null: rise 45.33 K
far-field radiation / air conduction under cantilever 0.0036
cantilever settling time 0.62 ms
no test failed
```
